# Radial Dirac Equations and Powers at Point and Finite Nuclei, part 1

(Sections cited here and not found follow in the second part.)

## The radial equations and the point nucleus

Close to a point nucleus the Dirac equation has no length scale, and this fixes the form of its solutions. In Hartree atomic units the kinetic term is $c\,\boldsymbol\alpha\cdot\mathbf p$, which scales with distance as $c/r$, and the Coulomb energy is $-Z/r$. Both grow as $1/r$, while the rest energy and the energy eigenvalue stay constant and become negligible. If the coordinate is stretched by a factor, the two surviving terms are multiplied by a common factor, so a solution of the limiting equation is turned into another solution. Functions that keep their shape under stretching are powers of $r$. Their exponent can depend on the angular momentum and on the ratio of the two terms, $Z/c$, but on nothing else.

The Schrödinger equation behaves differently. Its kinetic energy scales as $1/r^2$ and overwhelms $Z/r$ at small distances, so the leading exponent does not know about $Z$. A nucleus of finite radius $R$ changes the Dirac argument in a similar way. Inside it the potential is bounded, the kinetic term wins, and the exponent must be that of a free particle. It remains to find both exponents and to see how one behaviour passes into the other.

Take one electron in a fixed central potential $V(r)$. The Hamiltonian, with the rest energy $c^2$ subtracted, is

$$H=c\,\boldsymbol\alpha\cdot\mathbf p+(\beta-1)c^2+V(r),$$

$$\boldsymbol\alpha=\begin{pmatrix}0&\boldsymbol\sigma\\ \boldsymbol\sigma&0\end{pmatrix},\qquad \beta=\begin{pmatrix}1&0\\0&-1\end{pmatrix}.$$

Here $c=1/\alpha=137.036$, where $\alpha$ without boldface is the fine-structure constant. Thus $Z\alpha=Z/c$, and this ratio is called $\zeta$. Writing the wavefunction as an upper spinor $\Phi_u$ and a lower spinor $\Phi_l$, the equation $H\Psi=\varepsilon\Psi$ becomes

$$c\,\boldsymbol\sigma\cdot\mathbf p\,\Phi_l+V\Phi_u=\varepsilon\Phi_u,$$

$$c\,\boldsymbol\sigma\cdot\mathbf p\,\Phi_u+(V-2c^2)\Phi_l=\varepsilon\Phi_l.$$

The total angular momentum $\mathbf J=\mathbf L+\boldsymbol\sigma/2$ and parity are conserved. For given $j$ there are two possible orbital momenta, $l=j\pm\tfrac12$, with opposite parities. Since $\boldsymbol\sigma\cdot\mathbf p$ is odd under inversion, the upper spinor has one of them and the lower spinor the other. A single nonzero integer $\kappa$ records both $j$ and the choice of $l$:

$$\kappa=-(l+1)\ \text{for}\ j=l+\tfrac12,\qquad \kappa=l\ \text{for}\ j=l-\tfrac12,$$

so that $|\kappa|=j+\tfrac12$. Its use comes from the operator $\boldsymbol\sigma\cdot\mathbf L$. Squaring $\mathbf J$ gives $J^2=L^2+\boldsymbol\sigma\cdot\mathbf L+\tfrac34$, hence

$$\boldsymbol\sigma\cdot\mathbf L=j(j+1)-l(l+1)-\tfrac34.$$

For $j=l+\tfrac12$ the right side is $l$, and for $j=l-\tfrac12$ it is $-l-1$. In both cases it equals $-\kappa-1$. The spin-angle functions $\chi_{\kappa m}$ therefore obey

$$(\boldsymbol\sigma\cdot\mathbf L+1)\chi_{\kappa m}=-\kappa\,\chi_{\kappa m}.$$

Their phases must be fixed before signs can be traced. With $Y_{l\mu}$ the usual spherical harmonics, take

$$\chi_{\kappa m}=\frac{1}{\sqrt{2l+1}}\begin{pmatrix}\sqrt{l+m+\frac12}\;Y_{l,m-1/2}\\ \sqrt{l-m+\frac12}\;Y_{l,m+1/2}\end{pmatrix}\quad(\kappa<0),$$

$$\chi_{\kappa m}=\frac{1}{\sqrt{2l+1}}\begin{pmatrix}-\sqrt{l-m+\frac12}\;Y_{l,m-1/2}\\ \sqrt{l+m+\frac12}\;Y_{l,m+1/2}\end{pmatrix}\quad(\kappa>0).$$

The matrix $\sigma_r=\boldsymbol\sigma\cdot\hat{\mathbf r}$ is invariant under rotations, odd under inversion, and has $\sigma_r^2=1$. Acting on $\chi_{\kappa m}$ it keeps $j$ and $m$ but reverses parity, so it gives $\chi_{-\kappa m}$ times a phase independent of $m$. The phase can be read on the positive $z$ axis with $m=\tfrac12$. There $Y_{l0}=\sqrt{(2l+1)/4\pi}$ and the other harmonics vanish. The top entry of $\chi_{\kappa,1/2}$ is $\sqrt{|\kappa|/4\pi}$ for negative $\kappa$ and $-\sqrt{|\kappa|/4\pi}$ for positive $\kappa$; the bottom entry is zero. On this axis $\sigma_r=\sigma_z$ leaves the top entry unchanged. The functions for $\kappa$ and $-\kappa$ have opposite signs there, so

$$\sigma_r\chi_{\kappa m}=-\chi_{-\kappa m}.$$

The remaining task is to separate the radial derivative from $\boldsymbol\sigma\cdot\mathbf p$. The Pauli identity $(\boldsymbol\sigma\cdot\mathbf a)(\boldsymbol\sigma\cdot\mathbf b)=\mathbf a\cdot\mathbf b+i\boldsymbol\sigma\cdot(\mathbf a\times\mathbf b)$, with the order of operators kept, gives

$$\sigma_r\,\boldsymbol\sigma\cdot\mathbf p=\hat{\mathbf r}\cdot\mathbf p+i\boldsymbol\sigma\cdot(\hat{\mathbf r}\times\mathbf p)=-i\partial_r+\frac{i}{r}\boldsymbol\sigma\cdot\mathbf L.$$

Multiplication from the left by $\sigma_r$, whose square is one, yields

$$\boldsymbol\sigma\cdot\mathbf p=-i\sigma_r\left(\partial_r-\frac{\boldsymbol\sigma\cdot\mathbf L}{r}\right).$$

Apply this to $f(r)\chi_{\kappa m}$. The angular operator contributes $-(\kappa+1)$, and $\sigma_r$ contributes a minus sign and reverses $\kappa$:

$$\boldsymbol\sigma\cdot\mathbf p\,(f\chi_{\kappa m})=i\left(f'+\frac{\kappa+1}{r}f\right)\chi_{-\kappa m}.$$

It is convenient to put $f=P/r$. Then $f'=P'/r-P/r^2$, and the last term cancels the 1 in $\kappa+1$:

$$\boldsymbol\sigma\cdot\mathbf p\left(\frac Pr\chi_{\kappa m}\right)=\frac ir\left(P'+\frac{\kappa}{r}P\right)\chi_{-\kappa m}.$$

The full wavefunction is now written

$$\Psi=\frac1r\begin{pmatrix}P(r)\,\chi_{\kappa m}\\ iQ(r)\,\chi_{-\kappa m}\end{pmatrix},\qquad \int_0^\infty(P^2+Q^2)\,dr=1.$$

The factor $i$ makes the radial equations real. For the lower spinor the same identity is used with $\kappa$ replaced by $-\kappa$, and $i\cdot i=-1$:

$$\boldsymbol\sigma\cdot\mathbf p\left(\frac{iQ}{r}\chi_{-\kappa m}\right)=-\frac1r\left(Q'-\frac{\kappa}{r}Q\right)\chi_{\kappa m}.$$

Inserting both results and removing the common spin-angle functions gives

$$-c\left(Q'-\frac\kappa rQ\right)+VP=\varepsilon P,$$

$$c\left(P'+\frac\kappa rP\right)+(V-2c^2)Q=\varepsilon Q.$$

Solving for the derivatives, one obtains the radial Dirac equations

$$P'=-\frac\kappa rP+\left[2c+\frac{\varepsilon-V}{c}\right]Q,\qquad Q'=\frac\kappa rQ-\frac{\varepsilon-V}{c}P.$$

Where $|\varepsilon-V|\ll2c^2$, the first equation gives $Q\simeq(P'+\kappa P/r)/2c$. In the combination $Q'-\kappa Q/r$ the two terms with $P'$ then cancel, leaving

$$Q'-\frac\kappa rQ\simeq\frac1{2c}\left[P''-\frac{\kappa(\kappa+1)}{r^2}P\right].$$

The second radial equation becomes the Schrödinger radial equation,

$$-\frac12P''+\frac{\kappa(\kappa+1)}{2r^2}P+VP=\varepsilon P,$$

because $\kappa(\kappa+1)=l(l+1)$ for either sign. For a point nucleus this reduction must fail at distances of order $Z/2c^2$, where the Coulomb energy reaches $2c^2$. The behaviour at the origin lies inside that region and has to be found from the Dirac pair.

Set $V=-Z/r$ and multiply both equations by $r$. Since $r(\varepsilon-V)/c=\zeta+r\varepsilon/c$,

$$r\frac{d}{dr}\begin{pmatrix}P\\Q\end{pmatrix}=M\begin{pmatrix}P\\Q\end{pmatrix}+rN\begin{pmatrix}P\\Q\end{pmatrix},$$

$$M=\begin{pmatrix}-\kappa&\zeta\\-\zeta&\kappa\end{pmatrix},\qquad N=\begin{pmatrix}0&2c+\varepsilon/c\\-\varepsilon/c&0\end{pmatrix}.$$

The matrix $M$ contains the scale-free terms of the opening argument; $N$ contains mass and energy. Try a series $r^\sigma(v_0+rv_1+r^2v_2+\cdots)$, where each $v_n$ has two components $(p_n,q_n)$. The lowest power requires $Mv_0=\sigma v_0$, or

$$(\sigma+\kappa)p_0=\zeta q_0,\qquad(\sigma-\kappa)q_0=-\zeta p_0.$$

Multiplying the two relations and dividing by $p_0q_0$ gives $\sigma^2-\kappa^2=-\zeta^2$. Hence

$$\sigma=\pm\gamma,\qquad\gamma=\sqrt{\kappa^2-(Z\alpha)^2}.$$

The ratio of the components follows from the first relation:

$$\frac{q_0}{p_0}=s_\pm=\frac{\kappa\pm\gamma}{\zeta}.$$

The meaning is visible in $M^2=(\kappa^2-\zeta^2)\,\mathbf 1$. Applying $r\,d/dr$ twice in the scale-free equation yields $\gamma^2$ times the original function. The part $\kappa^2$ comes from angular momentum. The part $-\zeta^2$ comes from the Coulomb potential acting twice, once in each radial equation. It scales in the same way as the angular term and lowers the exponent. Being quadratic in $\zeta$, it does not depend on the sign of the charge, so a repulsive Coulomb potential would give the same $\gamma$.

The power $r^\gamma$ begins a complete solution. At order $r^{\sigma+n}$ the equation is

$$(\sigma+n-M)v_n=Nv_{n-1}.$$

The determinant on the left is $(\sigma+n)^2-\kappa^2+\zeta^2=(\sigma+n)^2-\sigma^2=n(n+2\sigma)$. For $\sigma=\gamma>0$ it does not vanish at any positive integer $n$, so every coefficient is determined. The inverse matrix decreases as $1/n$ while $N$ is fixed, and the series therefore converges for every finite $r$. Its powers are $\gamma,\gamma+1,\gamma+2,\ldots$.

Normalization decides between the two signs when $\gamma\ge\tfrac12$. Near the origin the solution with $-\gamma$ has a norm proportional to $\int_0 r^{-2\gamma}dr$, which diverges in that case. For $|\kappa|=1$, the condition $\gamma=\tfrac12$ means $\zeta=\sqrt3/2$, or $Z=118.68$. At larger $Z$ but still $\zeta<1$, both solutions are normalizable at the origin, and normalization alone does not say which to use. A further condition is needed: the mean Coulomb energy of the $-\gamma$ solution, proportional to $\int_0 r^{-2\gamma-1}dr$, diverges, so demanding that it be finite selects $+\gamma$. At $Z=137.04$ the two exponents meet at zero. Beyond it they are imaginary, and the functions oscillate in $\ln r$ without a limiting power.

For weak coupling, expansion of the square root gives $\gamma\simeq|\kappa|-\zeta^2/(2|\kappa|)$. For negative $\kappa$ this approaches the Schrödinger power $l+1$. For positive $\kappa$ it approaches $l$, one power lower than the Schrödinger result. There is no conflict, because the lower power has a small coefficient. With $q_0=1$, $p_0=\zeta/(\kappa+\gamma)\simeq\zeta/2\kappa$, whereas the next order gives $p_1\simeq2c/(2\kappa+1)$. The two terms in $P$ are equal at

$$r\simeq\frac{(2\kappa+1)Z}{4\kappa c^2}.$$

Outside this short distance the Schrödinger power takes over, if the distance is also small compared with the size of the orbital.

The lowest state, $1s$ with $\kappa=-1$, has a closed form that will be needed to measure the effect of a finite nucleus. Let

$$P_0=Ar^\gamma e^{-Zr},\qquad Q_0=s_+P_0,\qquad s_+=\frac{\gamma-1}{\zeta}.$$

Dividing the equation for $P'$ by $P_0$ requires

$$\frac\gamma r-Z=\frac1r+\left(2c+\frac{\varepsilon_0}c+\frac\zeta r\right)s_+.$$

The $1/r$ terms agree because $1+\zeta s_+=\gamma$. The constant terms give $2c+\varepsilon_0/c=Z\zeta/(1-\gamma)$. With $Z=c\zeta$ and $\zeta^2=(1-\gamma)(1+\gamma)$ this is $c(1+\gamma)$, so

$$\varepsilon_0=c^2(\gamma-1).$$

The equation for $Q'$, divided by $Q_0$, requires $\gamma/r-Z=-1/r-(\varepsilon_0/c+\zeta/r)/s_+$. It holds because $\zeta/s_+=-(1+\gamma)$ and $\varepsilon_0/(cs_+)=c\zeta=Z$. Finally, $1+s_+^2=2/(1+\gamma)$, and the integral of $r^{2\gamma}e^{-2Zr}$ is $\Gamma(2\gamma+1)/(2Z)^{2\gamma+1}$. Normalization therefore gives

$$A^2=\frac{(2Z)^{2\gamma+1}(1+\gamma)}{2\,\Gamma(2\gamma+1)}.$$

Consider a model ion with $Z=80$. Then $\zeta=80/137.036=0.58379$, $\gamma=\sqrt{1-0.34081}=0.81191$, and $\varepsilon_0=-3532.19$ hartree. The density $(P_0^2+Q_0^2)/(4\pi r^2)$ grows towards the centre as $r^{2\gamma-2}=r^{-0.376}$. It is infinite at the point charge, though the number of electrons in a small sphere, proportional to $r^{2\gamma+1}$, goes to zero.

For a point nucleus the regular radial functions both begin as $r^\gamma$, with $\gamma=\sqrt{\kappa^2-(Z\alpha)^2}$, and the $1s$ state is known in closed form. It remains to find the exponents inside a nucleus of finite radius, to see how they pass into the point-nucleus behaviour outside, and to measure the effect on the $1s$ energy.

Numerical values quoted here were computed with a short program.
